**Langmuir–McLean segregation tested against exact counting of configurations**

The program tests $x_g/(1-x_g)=K\,x_b/(1-x_b)$ with $K=\exp(-\Delta E/kT+\Delta S/k)$, where $x_g$ and $x_b$ are the solute fractions of boundary and bulk sites, and $\Delta E$ and $\Delta S$ are the energy and non-configurational entropy of exchanging a bulk solute with a boundary solvent atom. It enumerates a six-site system to assert the underlying swap identity, and compares the isotherm, its slopes, the number variance and the half-occupancy conditions with exact canonical sums for a large bulk. For a finite solute supply it asserts that the closed-system formula agrees with canonical sums and that its error halves when the system doubles. For the model values $-0.40$ eV, 600 K and $x_b=0.001$, the output gives $x_g=0.696$. With an overall solute fraction of 0.001 and 30 nm grains, the occupancy drops to 0.020 because the boundaries exhaust the supply. Further assertions show that, for two kinds of site, the single fitted energy weakens as $x_b$ rises. On an enumerated ring of 12 sites, attraction between neighbouring solutes steepens the isotherm and repulsion flattens it.

## Numerical verification

```python
# Result under test: Langmuir-McLean segregation at a grain boundary,
#   x_g/(1-x_g) = K x_b/(1-x_b),  K = exp(-dE/kT + dS/k)
# x_g: solute fraction of boundary sites; x_b: solute fraction of bulk sites
# dE: energy to exchange a bulk solute with a boundary solvent atom (eV)
# dS: non-configurational entropy of that exchange (entered in units of k)
# phi: fraction of all sites lying in boundaries; c0: overall solute fraction
# The independent side is exact canonical counting of configurations.
import itertools
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import gammaln

K_B = const.k / const.e                      # eV/K
RYDBERG = const.physical_constants["Rydberg constant times hc in eV"][0]


def log_k(energy, temp, entropy=0.0):
    return -energy / (K_B * temp) + entropy


def mclean(x_bulk, lnk):
    k = np.exp(lnk)
    return k * x_bulk / (1 - x_bulk + k * x_bulk)


def closed_root(c0, phi, lnk):
    k = np.exp(lnk)
    b = 1 + (k - 1) * (c0 + phi)
    return 2 * k * c0 / (b + np.sqrt(b * b - 4 * phi * (k - 1) * k * c0))


def log_binom(n, m):
    return gammaln(n + 1) - gammaln(m + 1) - gammaln(n - m + 1)


def canonical(n_gb, n_bulk, n_sol, lnk):
    """Exact mean occupancy and variance of the boundary solute number."""
    low = max(0, int(np.ceil(n_sol - n_bulk)))
    m = np.arange(low, min(n_gb, int(np.floor(n_sol))) + 1)
    lw = log_binom(n_gb, m) + log_binom(n_bulk, n_sol - m) + m * lnk
    w = np.exp(lw - lw.max())
    w /= w.sum()
    mean = np.sum(w * m)
    return mean / n_gb, np.sum(w * (m - mean) ** 2)


BIG, FEW = 2.0e7, 4                         # large bulk, few boundary sites


def counted(x_bulk, lnk):
    return canonical(FEW, BIG, x_bulk * BIG, lnk)[0]


E0, T0, X0 = -0.40, 600.0, 1.0e-3
kT = K_B * T0
L0 = log_k(E0, T0)
xg0 = mclean(X0, L0)

# Swap identity: all configurations of 2 unequal boundary and 4 bulk sites
e_solvent = np.array([0.03, -0.02, 0.01, 0.01, 0.01, 0.01])
e_solute = np.array([-0.10, 0.04, 0.07, 0.07, 0.07, 0.07])
g_solvent = np.array([2, 1, 3, 3, 3, 3])    # internal states per atom
g_solute = np.array([5, 4, 2, 2, 2, 2])
prob = {}
for filled in itertools.combinations(range(6), 3):
    s = np.zeros(6, dtype=bool)
    s[list(filled)] = True
    energy = np.where(s, e_solute, e_solvent).sum()
    prob[filled] = np.where(s, g_solute, g_solvent).prod() * np.exp(-energy / kT)
for i in (0, 1):
    d_e = e_solute[i] + e_solvent[2] - e_solvent[i] - e_solute[2]
    d_s = np.log(g_solute[i] * g_solvent[2] / (g_solvent[i] * g_solute[2]))
    for j in range(2, 6):
        swapped_in = sum(p for f, p in prob.items() if i in f and j not in f)
        swapped_out = sum(p for f, p in prob.items() if j in f and i not in f)
        assert np.isclose(swapped_in / swapped_out,
                          np.exp(log_k(d_e, T0, d_s)), rtol=1e-11)

print("Model parameters and main result")
print(f"exchange energy dE = {E0:.2f} eV, dS = 0")
print(f"temperature = {T0:.0f} K, kT = {kT:.5f} eV")
print(f"bulk fraction x_b = {X0:.4f}")
print(f"-dE/kT = {L0:.4f}, K = {np.exp(L0):.1f}")
print(f"K x_b/(1-x_b) = {np.exp(L0) * X0 / (1 - X0):.4f}")
print(f"occupancy x_g = {xg0:.4f}")
print(f"exact count, large bulk: x_g = {counted(X0, L0):.4f}")

# Dependence on concentration, energy and temperature
print("x_b, x_g, dilute estimate K x_b (600 K, -0.40 eV)")
for xb in (1e-5, 1e-4, 1e-3, 1e-2, 1e-1):
    xg = mclean(xb, L0)
    assert abs(counted(xb, L0) - xg) < 1e-3
    dilute = np.exp(L0) * xb
    assert np.isclose(dilute / xg, (1 - xb) / (1 - xg), rtol=1e-10)
    print(f"  {xb:.0e}  {xg:.4f}  {dilute:.4g}")
print("dE in eV, x_g (600 K, x_b = 0.001)")
for en in (0.1, 0.0, -0.2, -0.3, -0.4, -0.5, -0.6):
    xg = mclean(X0, log_k(en, T0))
    assert np.isclose(counted(X0, log_k(en, T0)), xg, rtol=1e-3)
    print(f"  {en:5.2f}  {xg:.3e}")
print("T in K, x_g (-0.40 eV, x_b = 0.001)")
for temp in (400.0, 600.0, 800.0, 1000.0):
    xg = mclean(X0, log_k(E0, temp))
    assert np.isclose(counted(X0, log_k(E0, temp)), xg, rtol=1e-3)
    print(f"  {temp:.0f}  {xg:.4f}")

# Slopes and number fluctuation, by differences of the exact count
h = 1e-4
slope_e = (counted(X0, log_k(E0 + h, T0)) - counted(X0, log_k(E0 - h, T0))) / (2 * h)
assert np.isclose(slope_e, -xg0 * (1 - xg0) / kT, rtol=1e-3)
logit0 = np.log(X0 / (1 - X0))
x_up, x_down = [1 / (1 + np.exp(-(logit0 + q))) for q in (0.01, -0.01)]
slope_c = (counted(x_up, L0) - counted(x_down, L0)) / 0.02
assert np.isclose(slope_c, xg0 * (1 - xg0), rtol=1e-3)
x_s = mclean(X0, log_k(E0, T0, 1.0))
slope_t = (counted(X0, log_k(E0, T0 + 0.1, 1.0))
           - counted(X0, log_k(E0, T0 - 0.1, 1.0))) / 0.2
assert np.isclose(slope_t, x_s * (1 - x_s) * E0 / (K_B * T0**2), rtol=1e-3)
variance = canonical(FEW, BIG, X0 * BIG, L0)[1]
assert np.isclose(variance, FEW * xg0 * (1 - xg0), rtol=1e-3)
print(f"slope dx_g/d(dE) = {slope_e:.3f} per eV")
print(f"slope dx_g/d ln(bulk odds) = {slope_c:.4f}")

# Half occupancy and the 10 to 90 percent window
x_half = 1 / (1 + np.exp(L0))
e_half = kT * logit0
assert abs(counted(x_half, L0) - 0.5) < 2e-3
assert abs(counted(X0, log_k(e_half, T0)) - 0.5) < 1e-3
t_half = [E0 / (K_B * (s + logit0)) for s in (0.0, 1.0)]
for s, t in zip((0.0, 1.0), t_half):
    assert abs(counted(X0, log_k(E0, t, s)) - 0.5) < 1e-3
e10, e90 = [brentq(lambda en: counted(X0, log_k(en, T0)) - f, -1.0, 0.2)
            for f in (0.1, 0.9)]
assert np.isclose(e10 - e90, 2 * kT * np.log(9), rtol=1e-3)
x10, x90 = [brentq(lambda xb: counted(xb, L0) - f, 1e-6, 0.2, xtol=1e-13)
            for f in (0.1, 0.9)]
odds_factor = x90 * (1 - x10) / (x10 * (1 - x90))
assert np.isclose(odds_factor, 81, rtol=1e-2)   # slight bulk depletion at x10
print(f"half occupancy at x_b = {x_half:.3e} (600 K, -0.40 eV)")
print(f"half-occupancy energy = {e_half:.4f} eV = {e_half / RYDBERG:.5f} Ry")
print(f"T_half = {t_half[0]:.1f} K (dS = 0), {t_half[1]:.1f} K (dS = 1 k)")
print(f"10-90% energy window = {2 * kT * np.log(9):.4f} eV")

# Finite solute supply: error of the quadratic must fall as 1/size
weak = log_k(-0.2, T0)
errors = []
for size in (4000, 8000):
    n_gb = size // 20
    exact = canonical(n_gb, size - n_gb, size // 25, weak)[0]
    errors.append(abs(exact - closed_root(0.04, 0.05, weak)))
assert errors[0] < 1e-3 and 1.9 < errors[0] / errors[1] < 2.1
print(f"closed-system error, 4000 sites: {errors[0]:.2e}")
print(f"closed-system error, 8000 sites: {errors[1]:.2e}")

WIDTH, C0 = 0.5, 1.0e-3                     # nm, overall solute fraction
cells = np.indices((60, 60, 60))            # 0.5 nm cells of a 30 nm cube
in_boundary = (cells == 0).any(axis=0).mean()
assert np.isclose(in_boundary, 1 - (1 - WIDTH / 30) ** 3, rtol=1e-12)
print(f"Closed grains: c0 = {C0:.3f}, width {WIDTH} nm, 600 K, -0.40 eV")
print("edge in nm, phi, x_g, x_b, boundary share of solute")
for edge in (30.0, 300.0, 3000.0, 30000.0):
    phi = 1 - (1 - WIDTH / edge) ** 3
    xg = closed_root(C0, phi, L0)
    xb = (C0 - phi * xg) / (1 - phi)
    total = 10**7
    n_gb = round(phi * total)
    exact = canonical(n_gb, total - n_gb, C0 * total, L0)[0]
    assert np.isclose(exact, closed_root(C0, n_gb / total, L0), rtol=1e-3)
    assert np.isclose(mclean(xb, L0), xg, rtol=1e-7)
    print(f"  {edge:.0f}  {phi:.3e}  {xg:.4f}  {xb:.3e}  {phi * xg / C0:.4f}")

# Two equally numerous kinds of boundary site sharing one bulk
kinds = (-0.6, -0.2)
m1, m2 = np.meshgrid(np.arange(3), np.arange(3), indexing="ij")
effective = []
print("Sites at -0.6 and -0.2 eV: x_b, mean x_g, fitted energy in eV")
for xb in (1e-4, 1e-3, 1e-1):
    lw = (log_binom(2, m1) + log_binom(2, m2)
          + log_binom(BIG, xb * BIG - m1 - m2)
          + m1 * log_k(kinds[0], T0) + m2 * log_k(kinds[1], T0))
    w = np.exp(lw - lw.max())
    exact = np.sum(w * (m1 + m2)) / (4 * w.sum())
    mean = np.mean([mclean(xb, log_k(en, T0)) for en in kinds])
    assert abs(exact - mean) < 1e-3
    fit = -kT * np.log(mean / (1 - mean) * (1 - xb) / xb)
    effective.append(fit)
    print(f"  {xb:.0e}  {mean:.4f}  {fit:.4f}")
assert effective[0] < effective[1] < effective[2]

# Neighbour interaction on a ring of 12 boundary sites, all states enumerated
states = np.array(list(itertools.product((0, 1), repeat=12)))
number = states.sum(axis=1)
pairs = (states * np.roll(states, 1, axis=1)).sum(axis=1)


def ring_occupancy(pair_energy, shift):
    # shift: change of ln(bulk odds) from the half-filling point
    w = np.exp(-pair_energy * (pairs - number) / kT + shift * number)
    return np.sum(w * number) / (12 * w.sum())


ratios = []
for pair_energy in (-0.05, 0.0, 0.05):
    assert np.isclose(ring_occupancy(pair_energy, 0.0), 0.5, atol=1e-12)
    slope = (ring_occupancy(pair_energy, 1e-3)
             - ring_occupancy(pair_energy, -1e-3)) / 2e-3
    ratios.append(slope / 0.25)
assert ratios[0] > 1.1 and abs(ratios[1] - 1) < 1e-5 and ratios[2] < 0.9
print("Ring of 12 sites, 600 K: slope at half filling / McLean slope")
print(f"  pair energy -0.05 eV: {ratios[0]:.3f}")
print(f"  pair energy +0.05 eV: {ratios[2]:.3f}")
print("done: every assertion held")
```

Printed output:

```
Model parameters and main result
exchange energy dE = -0.40 eV, dS = 0
temperature = 600 K, kT = 0.05170 eV
bulk fraction x_b = 0.0010
-dE/kT = 7.7363, K = 2290.1
K x_b/(1-x_b) = 2.2924
occupancy x_g = 0.6963
exact count, large bulk: x_g = 0.6962
x_b, x_g, dilute estimate K x_b (600 K, -0.40 eV)
  1e-05  0.0224  0.0229
  1e-04  0.1864  0.229
  1e-03  0.6963  2.29
  1e-02  0.9586  22.9
  1e-01  0.9961  229
dE in eV, x_g (600 K, x_b = 0.001)
   0.10  1.447e-04
   0.00  1.000e-03
  -0.20  4.571e-02
  -0.30  2.489e-01
  -0.40  6.963e-01
  -0.50  9.407e-01
  -0.60  9.910e-01
T in K, x_g (-0.40 eV, x_b = 0.001)
  400  0.9910
  600  0.6963
  800  0.2489
  1000  0.0941
slope dx_g/d(dE) = -4.090 per eV
slope dx_g/d ln(bulk odds) = 0.2115
half occupancy at x_b = 4.365e-04 (600 K, -0.40 eV)
half-occupancy energy = -0.3571 eV = -0.02625 Ry
T_half = 672.1 K (dS = 0), 785.8 K (dS = 1 k)
10-90% energy window = 0.2272 eV
closed-system error, 4000 sites: 5.47e-04
closed-system error, 8000 sites: 2.73e-04
Closed grains: c0 = 0.001, width 0.5 nm, 600 K, -0.40 eV
edge in nm, phi, x_g, x_b, boundary share of solute
  30  4.917e-02  0.0202  8.986e-06  0.9915
  300  4.992e-03  0.1811  9.655e-05  0.9039
  3000  4.999e-04  0.6138  6.935e-04  0.3068
  30000  5.000e-05  0.6888  9.656e-04  0.0344
Sites at -0.6 and -0.2 eV: x_b, mean x_g, fitted energy in eV
  1e-04  0.4606  -0.4680
  1e-03  0.5183  -0.3609
  1e-01  0.9208  -0.2405
Ring of 12 sites, 600 K: slope at half filling / McLean slope
  pair energy -0.05 eV: 1.622
  pair energy +0.05 eV: 0.617
done: every assertion held
```
